# Early voltage and gain–Early-voltage product of a graded base

A collector current rises with collector voltage because the base gets thinner. This guide derives how a graded band gap changes that rise, and what the change does to the product of current gain and Early voltage. At each **Predict** prompt, cover the text below it and write down your own next step.

## 1. Premises and conventions

Take an npn transistor in one dimension. The quasi-neutral base runs from $x=0$ at the emitter side to $x=W$ at the collector side. $T$ is the temperature, $k$ the Boltzmann constant and $q>0$ the elementary charge. The premises are:

1. The acceptors are fully ionised and injection is low, so the hole density is $p(x)=N(x)$, the acceptor density.
2. The hole quasi-Fermi level $E_{Fp}$ is flat across the base.
3. Electrons are nondegenerate. Holes may be degenerate.
4. Recombination in the base is neglected, so the electron current density $J_n$ does not depend on $x$.
5. At $x=0$ the quasi-Fermi levels are split by $qV_{BE}$. At $x=W$ the reverse-biased collector junction removes the electrons, so $n(W)=0$.
6. Composition and doping are fixed in the crystal. They do not move when the bias changes.

Let $n_0(x)$ be the equilibrium electron density, and define the effective intrinsic density by

$$n_i^2(x)=n_0(x)\,p(x).$$

This definition includes hole degeneracy. The collector current density $J_C$ is counted positive, so $J_C=-J_n$. The Early voltage is defined as

$$V_A=J_C\left(\frac{\partial J_C}{\partial V_{CB}}\right)^{-1}_{V_{BE}} .$$

## 2. The collector current

The electron current follows the gradient of the electron quasi-Fermi level:

$$J_n=\mu_n n\,\frac{dE_{Fn}}{dx}.$$

**Predict:** how can $E_{Fn}$ be replaced by the density $n$?

Low injection keeps $p$, and therefore the distance from the valence edge to $E_{Fp}$, at its equilibrium value. The local gap then fixes the distance from the conduction edge to $E_{Fp}$ as well. For nondegenerate electrons this gives

$$n=n_0\exp\!\left(\frac{E_{Fn}-E_{Fp}}{kT}\right).$$

Take the logarithm and differentiate, with $E_{Fp}$ flat:

$$\frac{dE_{Fn}}{dx}=kT\,\frac{n_0}{n}\,\frac{d}{dx}\!\left(\frac{n}{n_0}\right).$$

Insert this in $J_n$ and use the Einstein relation $\mu_n kT=qD_n$, where $D_n$ is the electron diffusion coefficient:

$$J_n=qD_n\,\frac{n_i^2}{p}\,\frac{d}{dx}\!\left(\frac{n}{n_0}\right).$$

Divide by $D_n n_i^2/p$ and integrate from $0$ to $W$. Since $J_n$ is constant, it leaves the integral. The ratio $n/n_0$ falls from $\exp(qV_{BE}/kT)$ to zero, so

$$J_C=\frac{q\,e^{qV_{BE}/kT}}{G},\qquad G=\int_0^W f(x)\,dx,\qquad f(x)=\frac{p(x)}{D_n(x)\,n_i^2(x)} .$$

## 3. How far the base edge moves

Raise $V_{CB}$ by $dV_{CB}$ at fixed $V_{BE}$. The emitter-side edge stays at $x=0$, while the collector depletion layer takes a slice from the other end of the base.

**Predict:** what links the thickness of that slice to the junction capacitance?

The slice uncovers an acceptor charge $qN(W)\,|dW|$ per area. By definition of the depletion capacitance per area $C_{jc}$, this charge equals $C_{jc}\,dV_{CB}$. The base shrinks, so

$$\frac{dW}{dV_{CB}}=-\frac{C_{jc}}{qN(W)} .$$

The capacitance follows from the same picture. Adding charges $\mp dQ$ at the two edges of a depletion layer of width $d$ and permittivity $\varepsilon$ raises the field between them by $dQ/\varepsilon$. The voltage rises by $d\,dQ/\varepsilon$, hence $C_{jc}=\varepsilon/d$.

## 4. The general Early voltage

At fixed $V_{BE}$, the current depends on $V_{CB}$ through $G$:

$$\frac{1}{J_C}\frac{\partial J_C}{\partial V_{CB}}=-\frac{1}{G}\,\frac{dG}{dW}\,\frac{dW}{dV_{CB}} .$$

**Predict:** what is $dG/dW$?

The profiles are fixed in the crystal, so moving the upper limit changes nothing inside the integral. Therefore $dG/dW=f(W)$. Both minus signs cancel, and inversion gives

$$\boxed{V_A=\frac{qN(W)}{C_{jc}}\,\frac{D_n(W)\,n_i^2(W)}{p(W)}\int_0^W\frac{p}{D_n n_i^2}\,dx}$$

With the mean $\bar f=G/W$, the same result reads

$$V_A=\frac{qN(W)\,W}{C_{jc}}\,\frac{\bar f}{f(W)} .$$

The grade thus raises $V_A$ when it makes $f$ at the collector edge smaller than its mean over the base. The slice lost to depletion then carries less than its proportional share of $G$.

## 5. A linear grade

First connect $n_i^2$ to the gap. Let $N_c$ be the effective density of states of the conduction band, and let $\zeta$ be the energy of the valence edge minus the equilibrium Fermi level. The conduction edge lies $E_g+\zeta$ above the Fermi level, so

$$n_i^2=B\,e^{-E_g/kT},\qquad B=N_c\,p\,e^{-\zeta/kT}.$$

For nondegenerate holes, $p=N_v e^{\zeta/kT}$ with the valence-band effective density of states $N_v$, and $B$ reduces to $N_cN_v$.

Now let $N$, $D_n$ and $B$ be uniform in the base. Let the gap fall linearly by $\Delta E$ from $x=0$ to $x=W$, and set $a=\Delta E/kT>0$. Then

$$n_i^2(x)=n_i^2(0)\,e^{ax/W},\qquad f(x)=f(0)\,e^{-ax/W}.$$

**Predict:** find $\bar f$ and $f(W)$, then divide.

The integral gives

$$\bar f=\frac{f(0)}{W}\int_0^W e^{-ax/W}dx=f(0)\,\frac{1-e^{-a}}{a},\qquad f(W)=f(0)\,e^{-a}.$$

A uniform-gap base has $\bar f=f(W)$ and hence $V_{A,\mathrm{ref}}=qNW/C_{jc}$. For equal $N$, $W$ and $C_{jc}$,

$$\boxed{\frac{V_A}{V_{A,\mathrm{ref}}}=\frac{e^{a}-1}{a}}$$

The series $1+a/2+a^2/6+\dots$ of the right side shows that the ratio exceeds 1 for $a>0$ and tends to 1 as $a\to0$.

**Check your reasoning:** suppose you had first written $G=f(0)\,W(1-e^{-a})/a$ and then differentiated with $a$ held constant. You would have found $G/(dG/dW)=W$ and no improvement. That calculation stretches the grade along with the base, against premise 6. What stays fixed is the slope $a/W$.

## 6. The gain and the product

Write the base current density as $J_B=J_{B0}\,e^{qV_{BE}/kT}$, and take $J_{B0}$ to be the same in the transistors compared. The current gain is

$$\beta=\frac{J_C}{J_B}=\frac{q}{J_{B0}\,G}.$$

**Predict:** which part of the base profile survives in $\beta V_A$?

The gain contains $1/G$, and the general Early voltage contains $G$. The integral cancels. With $p(W)=N(W)$,

$$\beta V_A=\frac{q^2D_n(W)\,n_i^2(W)}{J_{B0}\,C_{jc}} .$$

The product depends on the base through its collector edge, whatever the shape of the grade between the two ends.

Compare with a reference base of uniform gap $E_{\mathrm{ref}}$, at equal $J_{B0}$ and $C_{jc}$. Define $\Delta E_g(x)=E_{\mathrm{ref}}-E_g(x)$, positive where the graded base has the smaller gap. Let $g$ be the ratio of $B$ and $h$ the ratio of $D_n$, graded base over reference, both at $x=W$. Then

$$\boxed{\frac{\beta V_A}{(\beta V_A)_{\mathrm{ref}}}=g\,h\,e^{\Delta E_g(W)/kT}}$$

For the linear grade of Section 5, with equal $N$ and $W$, the gain ratio is the inverse ratio of the integrals $G$:

$$\frac{\beta}{\beta_{\mathrm{ref}}}=g\,h\,e^{\Delta E_g(0)/kT}\,\frac{a}{1-e^{-a}} .$$

Multiply by $(e^a-1)/a=e^a(1-e^{-a})/a$. The fractions cancel, and $\Delta E_g(0)+\Delta E=\Delta E_g(W)$ returns the boxed result.

## 7. Illustration: an AlGaAs base graded to GaAs

Consider a base doped with 4 × 10¹⁹ cm$^{-3}$ acceptors at 300 K. Its aluminium fraction falls to zero at the collector edge. The model uses these assumed parameters:

- base width $W$ = 80 nm;
- total collector depletion width $d$ = 400 nm;
- linear gap reduction $\Delta E$ = 100 meV from emitter edge to collector edge;
- $B$ and $D_n$ independent of composition, so $g=h=1$.

The depletion layer is given the static dielectric constant of GaAs, 12.87 (300 K; compiled value, Rakita 2019).

**Step 1: capacitance.** $C_{jc}=\varepsilon/d$ = 28.5 nF/cm$^2$.

**Step 2: uniform base.** $V_{A,\mathrm{ref}}=qNW/C_{jc}$ = 1800 V.

**Step 3: grade.** With $kT$ = 25.9 meV, $a$ = 3.87 and $(e^a-1)/a$ = 12.1. The graded base of the model therefore has $V_A$ = 2.18 × 10⁴ V.

**Predict:** does the grade also raise the gain?

The answer depends on the reference. Against a uniform base with the alloy of the emitter edge, $\Delta E_g(0)=0$ and $\Delta E_g(W)=\Delta E$. Against a uniform GaAs base, $\Delta E_g(0)=-\Delta E$ and $\Delta E_g(W)=0$. The formulas of Sections 5 and 6 give:

| Ratio, graded over reference | Reference: emitter-edge alloy | Reference: GaAs |
|---|---|---|
| $V_A$ | 12.1 | 12.1 |
| $\beta$ | 3.95 | 0.0826 |
| $\beta V_A$ | 47.9 | 1.00 |

Against the alloy base, both factors rise. Against the GaAs base, the gain falls by the factor by which the Early voltage rises, because both bases have the same gap at the collector edge.

**Step 4: test by a voltage step.** Raise $V_{CB}$ by 1 V with $C_{jc}$ held at its value. The base loses 0.0445 nm. Recomputing $G$ with the shortened upper limit gives a fractional current rise of 4.59 × 10⁻⁵ in the graded base and 5.56 × 10⁻⁴ in a uniform one. The first number differs from the voltage step divided by $V_A$ by 0.11 percent.